Why Ultraviolet Light Reveals Deep Interface Charge in SiC Capacitors

**What a dark sweep misses**

Take a metal-oxide-semiconductor capacitor on n-type 4H-SiC and sweep its gate into depletion in the dark at room temperature. States near the conduction band lose their electrons and stretch the capacitance curve. Deeper states keep theirs, so their charge does not change and cannot be told from fixed charge. In the example below, at the chosen reading point, 5.3×10¹¹ cm⁻² of states go uncounted, and light reveals 4.5×10¹¹ cm⁻² of them.

Light with photon energy above the gap, applied while the capacitor is held in depletion, supplies holes that empty these states. After the light is switched off, the return sweep is displaced from the forward one, at equal capacitance, by

ΔV = (q/Cox) ∫ D_it dE, from E_V + E_p to E_C − E_n.  (1)

Here D_it is the interface-state density per area and energy. The edges E_n and E_p are derived below. The result counts a window, not the whole gap, and it holds for a limited part of the return sweep.

**The model and its numbers**

The model is one-dimensional, with uniform doping N_D = 10¹⁶ cm⁻³, a 50 nm oxide (Cox = 69.1 nF/cm²), uniform D_it = 2×10¹¹ cm⁻² eV⁻¹ and no oxide traps. Electron and hole capture share the coefficient c = σv, with σ = 10⁻¹⁷ cm² and v = 2×10⁷ cm/s, so c = 2×10⁻¹⁰ cm³/s. The gap is 3.26 eV, and the effective densities of states are N_C = 1.7×10¹⁹ and N_V = 2.5×10¹⁹ cm⁻³. The lifetime is τ = 1 µs and T = 300 K, so v_t = kT/q = 0.0259 V. The sweep runs at 0.1 V/s to 8 V reverse bias. There follow 10 s of light, 10 s of darkness and a dark return sweep at the same rate.

**Contribution 1: charge read as voltage**

Let u > 0 be the upward band bending at the interface. In the depletion layer the charge density at local bending w is qN_D(1 − e^(−w/v_t)). Multiplying Poisson's equation by the field F and integrating gives

F² = (2qN_D/ε_s)[u − v_t + v_t e^(−u/v_t)].

For u ≫ v_t the last term drops out. Gauss's law, ε_s F = qN_D W, then defines the depletion width:

W = √(2ε_s(u − v_t)/(qN_D)).

Let V_ref be the flat-band gate voltage with every interface state filled, and let x = −(V_G − V_ref), so that reverse bias is positive. Let h be the fraction of states without an electron. Removing an electron adds +q whether the state is donor-like or acceptor-like. With P free holes per area at the interface, the positive charge is q(N_D W + P + ∫D_it h dE). The gate carries the opposite charge, and the oxide drop adds to the band bending:

x = u + (q/Cox)[N_D W + P + ∫D_it h dE].  (2)

Suppose the measuring frequency is too high for interface states and holes to follow. Only the depletion edge then responds. Its capacitance is C_D = d(qN_D W)/du = ε_s/W, in series with Cox. Equal capacitance therefore means equal W and equal u. Subtracting (2) for the forward and return sweeps leaves

x_return − x_forward = (q/Cox)[ΔP + Δ∫D_it h dE].  (3)

The shift measures charge, but free holes count as well as emptied states. The reading must be taken where ΔP is negligible.

**Contribution 2: thermal supply of holes**

For a midgap bulk centre with equal lifetimes, the net recombination rate is

U = (np − n_i²)/[τ(n + p + 2n_i)].

Where n and p are far below n_i, U = −n_i/(2τ). In SiC the electron density falls below n_i only where the local bending exceeds about 1.4 V, which is roughly half of the layer at the hold bias. Taking the whole width therefore gives an upper estimate of the hole generation per area, n_i W/(2τ). With n_i = 8.54×10⁻⁹ cm⁻³ and W = 0.809 µm at the hold bias,

8.54×10⁻⁹ × 0.809×10⁻⁴/(2×10⁻⁶) = 3.45×10⁻⁷ cm⁻² s⁻¹.

Under light the interface holds 2.35×10¹² free holes per cm². At this thermal rate, collecting that many would take at least 2×10¹¹ years. With n_i = 10¹⁰ cm⁻³, roughly silicon's value, and everything else unchanged, the same estimate gives 5.8 s. The wide gap, acting through n_i, is what removes the thermal route. The SiC surface goes into deep depletion, with a bending near 6 V and no inversion layer.

**Contribution 3: electrons that leave without help**

In equilibrium, capture balances emission for each state: c n(1 − f) = e_n f, where f is the electron occupation. Insert n = N_C exp[−(E_C − E_F)/kT] and (1 − f)/f = exp[(E − E_F)/kT]. The Fermi level cancels:

e_n = c N_C exp[−(E_C − E)/kT].

At midgap this gives an emission time of about 2×10¹⁰ years.

After a time t without recapture, the emptied fraction at depth E′ = E_C − E is 1 − exp(−A e^(−E′/kT)), with A = cN_C t. To find the equivalent sharp edge, integrate over depth with s = A e^(−E′/kT), so that dE′ = −kT ds/s:

E_n = kT ∫₀^A (1 − e^(−s)) ds/s.

Integration by parts gives ln A − ∫₀^∞ e^(−s) ln s ds for A ≫ 1. The last integral is −0.5772, so

E_n = kT[ln(cN_C t) + 0.5772].  (4)

The clock starts when the surface Fermi level passes the state. At bending u that level lies kT ln(N_C/N_D) + qu below E_C. At the reading point, u = 0.52 V, the depth is 0.192 + 0.52 = 0.712 eV.

The bending changes at a rate r found by differentiating (2). If the occupation edge moves with u, each volt of bending costs 1 + C_D/Cox + qD_it/Cox volts of bias (D_it per eV), so

r = |dx/dt|/(1 + C_D/Cox + qD_it/Cox).  (5)

The reading capacitance of 24.2 nF/cm² implies C_D = 37.2 nF/cm². Then r = 0.1/(1 + 0.54 + 0.46) = 0.050 V/s. On the forward sweep the emission edge lags behind u, so (5) is approximate there, but r enters (4) only through a logarithm. Solving (4) together with t = (0.712 − E_n)/r gives t = 2.2 s and E_n = 0.603 eV. At the reading point the dark sweep has seen the top 0.6 eV of a 3.26 eV gap. The remaining 67 s of the sweep to the hold bias deepen this only to about 0.69 eV.

**Contribution 4: holes supplied by light**

At 365 nm the photon energy is 3.40 eV, above the gap. Let Φ be the flux entering the SiC and α the absorption coefficient. Holes created inside W are swept to the interface, giving Φ(1 − e^(−αW)). Beyond W, at distance z from the depletion edge, the excess density p obeys

D_p p″ − p/τ + g e^(−αz) = 0, with g = αΦe^(−αW) and p(0) = 0.

With L² = D_p τ, the solution that vanishes far away is

p = [gτ/(1 − α²L²)](e^(−αz) − e^(−z/L)).

The flux reaching the edge is D_p p′(0) = [gL²/(1 − α²L²)](1/L − α) = gL/(1 + αL). Adding the two parts,

G = Φ[1 − e^(−αW)/(1 + αL)].

With Φ = 10¹⁵ cm⁻² s⁻¹, α = 100 cm⁻¹ and L = 16.1 µm, G = 1.45×10¹⁴ cm⁻² s⁻¹. The 2.35×10¹² free holes arrive in about 0.016 s, so even a tenfold weaker flux would suffice within the 10 s exposure.

These holes empty the deep states. The surface density p_s follows from the sheet density: integrating Poisson's equation across the hole layer gives p_s = P(F + qP/2ε_s)/v_t, where F is the depletion field just below the layer. The capture time 1/(c p_s) is then 2×10⁻¹⁰ s. Direct photoionization, for a rough optical cross section of 10⁻¹⁷ cm², takes 100 s at the same flux. In 10 s it would empty about a tenth of the states. Below-gap light may therefore also expose deep charge where its photon energy exceeds the depth of the states, given enough flux or time, but here the work is done by hole capture.

**Contribution 5: removing the free holes**

Under light the bending collapses to 0.51 V, close to the reading point. A reading taken there would count 2.35×10¹² cm⁻² free holes, five times the deep-state charge. The light must be off and the holes gone.

Holes leave by diffusion into the bulk and by recombination in the depletion layer. Electron capture by the emptied states is a further loss, which is small at the reading point and is estimated below. If their quasi-Fermi level is flat, their density at the depletion edge is y = p_s e^(−u/v_t), and diffusion into the bulk removes (D_p/L)y. Inside the depletion layer n = N_D e^(−w/v_t) and p = y e^(w/v_t), so np = yN_D everywhere and

n + p = 2√(yN_D) cosh[(w − w₀)/v_t],

where w₀ is the bending at which n = p. Integrating np/[τ(n + p)] over dx = dw/F, with F replaced by its surface value F_s and ∫dw/cosh[(w − w₀)/v_t] = πv_t, gives the total loss

R = (D_p/L)y + πv_t√(yN_D)/(2τF_s).  (6)

The full integral, with the true field profile, is 1.23 times the second term. Since y varies as the inverse square of this factor, the correction to E_p is kT ln(1.23²) ≈ 0.01 eV.

**Contribution 6: holes that stay trapped**

The lower edge is not the mirror image of the upper one. The upward bending expels emitted electrons, but it confines emitted holes at the interface, where they are captured again. States near the valence band therefore share the quasi-Fermi level of the remaining surface holes:

E_p = kT ln(N_V/p_s).

States above this level are empty of electrons. The level rises as holes are lost. Once free holes are a negligible part of the total, R = D_it dE_p/dt. Since p_s = y e^(u/v_t),

E_p = kT ln(N_V/y) − qu.

If y is steady, E_p rises at the rate at which u falls, and

R(y) = D_it r.  (7)

This state is stable: a larger y would raise R, drain the states faster and lower y again.

Now D_it r = 2×10¹¹ × 0.050 = 1.0×10¹⁰ cm⁻² s⁻¹. Solving (6) and (7) gives p_s = 6.0×10¹² cm⁻³, hence y ≈ 1.1×10⁴ cm⁻³. Diffusion removes about 2×10⁷ cm⁻² s⁻¹, or 0.2% of R; recombination in the depletion layer supplies the rest of R. Electron capture by the emptied states is left out of (6). With N_D e^(−u/v_t) = 1.8×10⁷ cm⁻³ surface electrons and 4.5×10¹¹ cm⁻² empty states, it takes about 1.7×10⁹ cm⁻² s⁻¹. Over the 0.5 s in which u changes by v_t this removes less than 10⁹ cm⁻², which moves E_p by less than 0.005 eV. The lower edge is

E_p = 0.0259 × ln(2.5×10¹⁹/6.0×10¹²) = 0.39 eV.

Two conditions need checking. The capture rate c p_s ≈ 1.2×10³ s⁻¹ is fast compared with the 0.5 s in which u changes by v_t, so the states do follow the surface holes. The free sheet density p_s v_t/F_s is about 4×10⁶ cm⁻², which is negligible. Applying (4) to holes, with N_V in place of N_C and the same 2.2 s, would ignore retrapping. It would put the lower edge at 0.61 eV and make the predicted window about 10% too narrow.

**The contributions added**

At the reading point the forward sweep has emptied D_it E_n, and the return sweep has D_it(E_g − E_p) empty. Their difference is

N = 2×10¹¹ × (3.26 − 0.603 − 0.394) = 4.53×10¹¹ cm⁻²,

ΔV = 1.602×10⁻¹⁹ × 4.53×10¹¹/(69.1×10⁻⁹) = 1.05 V.

A time-dependent solution for 80 energy cells and the free holes, using loss law (6), gives 1.05 V as well, with edges at 0.606 and 0.394 eV. It contains hole capture but no direct photoionization.

Two control calculations weigh the causes. With the same timing and no light, the shift is 0.049 V. This comes from extra waiting: about 150 s pass between the two readings instead of 2.2 s, which by (4) deepens the emission edge by kT ln(150/2.2) ≈ 0.11 eV, worth 0.11 × 0.46 ≈ 0.05 V. About 95% of the shift therefore needs the light. With light but practically no interface states, the shift vanishes to the printed 0.1 mV, so leftover free holes are not its source. The numerical output lists the remaining values.

**When the signal disappears**

As the return sweep lowers u, the surface electron density n_s = N_D e^(−u/v_t) rises and electrons re-enter the empty states at the rate c n_s. At 0.52 V this is about 4×10⁻³ s⁻¹, so roughly 0.2% of the charge is lost in the 0.5 s needed to change u by v_t. Further on, recapture absorbs nearly the whole change of bias, and u almost stops. This makes a ledge in the capacitance curve, where

c n_s N_left = (Cox/q)|dx/dt|.

With half the stored charge left, n_s ≈ 9.5×10⁸ cm⁻³ and u = 0.42 V, as the time-dependent solution also finds. At u = 0.25 V the two sweeps differ by 0.2 mV. In this model a flat-band comparison would miss the deep states altogether.

The reading range also has an upper end. While free holes still supply most of the charge, the loss R must match (Cox/q)|dx/dt| = 4.3×10¹⁰ cm⁻² s⁻¹, which by (6) needs y ≈ 2×10⁵ cm⁻³. With y held at this value, free holes would fall to 1% of the stored charge near u = 0.63 V. In fact y is already dropping by then, so that level is reached at a somewhat higher bending, and 0.63 V is a cautious limit. The usable range lies between 0.63 V and a few v_t above the ledge. The shift is not constant within it, because both edges depend on u: it falls from about 1.11 V at u = 0.63 V to about 1.03 V at u = 0.49 V, so the edges must be evaluated for the bending at which the reading is taken. A cross section of 10⁻¹⁵ cm² would raise the ledge by v_t ln 100 = 0.12 V, to 0.54 V, and leave little room for a clean reading.

**Real capacitors and the model's limits**

The cross section, lifetime and absorption coefficient are rough values. The lifetime matters through the lower edge. Recombination in the depletion layer dominates (6), so at a given loss R the density y varies as τ². A factor of ten in τ therefore moves E_p by roughly kT ln 100 ≈ 0.12 eV, worth about 0.06 V of shift. A tenfold longer lifetime also lowers the upper end of the reading range by about 0.11 V, slightly less than v_t ln 100 because diffusion then carries part of the loss, and this brings that end close to the reading point. Real state densities are not uniform: they usually rise steeply toward the conduction band. The shift then gives the integral in (1), and dividing by the window width gives only an average. Cross sections also vary with energy. Solving (4) again together with t = (0.712 − E_n)/r shows that a factor of ten either way moves the upper edge by about 0.05 eV, which is worth 0.02 V of shift here. A tenfold larger cross section also speeds up electron recapture, which removes roughly another 0.02 V at the same reading point.

Another assumption that may fail is the absence of oxide traps. Holes caught in the oxide may survive the return to flat band, and every 10¹¹ cm⁻² of them at the interface side adds 0.23 V. In the model the interface-state shift has closed at u = 0.25 V. A shift remaining there in a real capacitor points to slow charge, but not necessarily to charge in the oxide. Interface states with a cross section of 10⁻²⁰ cm² would lower the ledge by v_t ln 1000 = 0.18 V, to 0.24 V, and would still hold much of their charge at this point. The remaining shift may be subtracted only if such states can be ruled out and the oxide charge does not change between the two readings.

Several other omissions are small for these numbers, though photoemission from the gate into the oxide is not estimated here. The oxide field under light is 1.5 MV/cm, leaving out built-in charge, and the tunnelling exponent for a 2.8 eV barrier is 138, so tunnelling is negligible. The peak SiC field in deep depletion is 0.15 MV/cm, far below breakdown at roughly 2 to 3 MV/cm. Under light the field rises to about 0.5 MV/cm, but only within the thin hole layer. Donors with a rough 0.06 eV binding energy would be 99% ionized. Nitrogen in 4H-SiC also occupies a deeper site, at roughly 0.10 to 0.125 eV, which lowers the ionized fraction in the neutral bulk to about 93 to 97%. Non-degenerate statistics are inaccurate under light, where p_s reaches 0.95 N_V. That affects the illuminated hold, where hole capture has many orders of magnitude to spare, and not the reading, where p_s is far below N_V.

Heat can replace light in part. If c varies as T^(1/2), N_C as T^(3/2) and the gap stays fixed, midgap states emit within 10 s at about 730 K. Electron emission from the lower half of the gap takes longer or needs a higher temperature, but thermal holes then compete. At 730 K, n_i is about 4×10⁸ cm⁻³, and the upper estimate n_i W/(2τ) gives about 1.6×10¹¹ holes per cm² in 10 s, against 3.3×10¹¹ cm⁻² states in the lower half. At room temperature these states do not empty thermally within the time of a measurement.

Calculated quantities

```
Temperature: 300 K
Band gap: 3.26 eV
Doping: 1e+16 cm^-3
Oxide thickness: 50 nm
Interface-state density: 2e+11 cm^-2 eV^-1
Capture cross section: 1e-17 cm^2
Thermal velocity: 2e+07 cm/s
Carrier lifetime: 1 us
Sweep rate: 0.1 V/s
Hold reverse bias: 8 V
Light time, then dark wait (each): 10 s
Photon energy: 3.4 eV
Photon flux: 1e+15 cm^-2 s^-1
Absorption coefficient: 100 cm^-1
Hole diffusion length: 16.1 um
Oxide capacitance: 69.1 nF/cm2
Intrinsic density: 8.54e-09 cm^-3
Deep-depletion bending, filled states: 6.12 V
Deep-depletion width: 0.809 um
Thermal hole supply: 3.45e-07 cm^-2 s^-1
Optical hole supply: 1.45e+14 cm^-2 s^-1
Free holes under light: 2.35e+12 cm^-2
Thermal time to supply them: 2.16e+11 years
Same time if ni = 1e10 cm^-3: 5.82 s
Optical time to supply them: 0.0162 s
Midgap electron emission time: 2.25e+10 years
Hole capture time under light: 2.1e-10 s
Photoionization time, section 1e-17 cm2: 100 s
Band bending under light: 0.506 V
Band bending after dark wait: 0.954 V
Reading band bending: 0.52 V
Reading capacitance: 24.2 nF/cm2
Bending rate r at reading: 0.0499 V/s
Effective emission time: 2.2 s
Upper edge En, formula: 0.603 eV
Upper edge En, simulation: 0.606 eV
Surface holes at reading, formula: 6.03e+12 cm^-3
Lower edge Ep, formula: 0.394 eV
Lower edge Ep, simulation: 0.394 eV
Energy window, formula: 2.26 eV
Stored density, formula: 4.53e+11 cm^-2
Forward reverse bias at reading: 1.335 V
Return reverse bias at reading: 2.384 V
Voltage shift, simulation: 1.048 V
Voltage shift, formula: 1.050 V
Shift without light: 0.0493 V
Shift with light, no interface states: 0.0000 V
Shift at 0.25 V bending: 0.0002 V
Ledge bending, formula: 0.418 V
Ledge bending, simulation: 0.42 V
Depletion recombination, integral/estimate: 1.23
Temperature for 10 s midgap emission: 727 K
Surface holes under light / Nv: 0.954
Oxide field under light: 1.5 MV/cm
Tunnelling exponent, 2.8 eV barrier: 138
Peak SiC field in deep depletion: 0.151 MV/cm
Ionized donor fraction, 0.06 eV donor: 0.988
```
